# Reaction control in dilute-HF oxide etching: a Damköhler-number estimate

## 1. A reaction slow enough to see through

Let a flat wall consume a dissolved reactant slowly. Between the wall and a well-mixed liquid lies a layer of thickness $\delta$, crossed by diffusion. The bulk concentration is $c_b$, the diffusivity is $D$, and the wall consumes the flux $kc_s$, where $c_s$ is the concentration at the wall.

If the reaction is very slow, the reactant is hardly depleted, so $c_s\simeq c_b$ and the flux is $J\simeq kc_b$. Carrying this flux through the layer requires a concentration difference $J\delta/D\simeq kc_b\delta/D$. Relative to $c_b$, the difference is

$$
\mathrm{Da}=\frac{k\delta}{D}.
$$

This is the Damköhler number for a first-order surface reaction. The wall concentration, and hence the rate, is therefore lower than the first estimate by the fraction $\mathrm{Da}$:

$$
J=kc_b\,[1-\mathrm{Da}+O(\mathrm{Da}^2)].
$$

The leading term contains no diffusivity; transport enters through the first correction. Reaction control means that this correction is small. To estimate it for an oxide film, we must express it through the measurable etch rate, since $k$ is not known beforehand.

The algebra is in atomic units, with temperature measured as an energy, so $k_B=1$. The transport equations contain no $\hbar$, electron mass or electron charge and keep their usual form. Numerical lengths are in angstrom, times in seconds and energies in eV.

## 2. From etch rate to transport load

For silicon dioxide the overall reaction is

$$
\mathrm{SiO_2+6HF\longrightarrow H_2SiF_6+2H_2O}.
$$

Each side has one silicon, two oxygen, six fluorine and six hydrogen atoms. One oxide formula unit thus consumes $\nu=6$ HF molecules.

Let $n$ be the number of formula units per volume of oxide and $R$ the speed at which its surface recedes. In a time $dt$, an area $A$ loses $nAR\,dt$ formula units and consumes $\nu nAR\,dt$ HF molecules. Division by $A\,dt$ gives

$$
J=\nu nR.
$$

We consider a blanket film without deep trenches, in a bath large enough to keep $c_b$ fixed. Neutral HF is taken as the carrier, ionised fluoride is omitted, and the products are assumed not to inhibit the reaction. Even at the concentration of the example below, roughly a tenth of the fluorine in a real solution is ionised, so the loads computed here are estimates at that level, and $k$ and $m$ are effective parameters. A strongly buffered solution would need a separate balance for its fluoride species.

Let $z$ be the distance from the wall. In a steady layer without reaction in the liquid, $D\,d^2c/dz^2=0$, so $c$ is linear in $z$. The flux towards the wall is positive when $c$ increases away from it:

$$
J=D\frac{dc}{dz}=\frac{D(c_b-c_s)}{\delta}.
$$

Since $c_s$ cannot be negative, the largest flux and the corresponding etch rate are

$$
J_{\rm lim}=\frac{Dc_b}{\delta},\qquad
R_{\rm lim}=\frac{Dc_b}{\nu n\delta}.
$$

Define the transport load as the fraction of this capacity in use:

$$
\phi=\frac{J}{J_{\rm lim}}=\frac{R}{R_{\rm lim}}
=\frac{\nu nR\delta}{Dc_b}.
$$

Dividing the linear flux law by $J_{\rm lim}$ gives $\phi=1-c_s/c_b$, or

$$
\frac{c_s}{c_b}=1-\phi .
$$

This step uses no surface rate law. An observed etch rate, with $c_b$, $D$ and $\delta$, suffices to find the depletion.

## 3. The Damköhler number and its first correction

Now let the surface consume HF at the rate $J=kc_s^m$, with $m>0$. For general $m$, the Damköhler number compares the flux the reaction would draw at bulk concentration with the flux diffusion can supply:

$$
\mathrm{Da}=\frac{kc_b^m}{Dc_b/\delta}
=\frac{kc_b^{m-1}\delta}{D}.
$$

Insert $c_s=c_b(1-\phi)$ into the rate law and divide by $J_{\rm lim}$:

$$
\phi=\frac{kc_b^m(1-\phi)^m}{Dc_b/\delta}
=\mathrm{Da}(1-\phi)^m .
$$

Therefore

$$
\boxed{\mathrm{Da}=\frac{\phi}{(1-\phi)^m}},\qquad
\phi=\frac{\nu nR\delta}{Dc_b}.
$$

When $\phi\ll1$, $\mathrm{Da}\simeq\phi$ for any fixed moderate order $m$. The estimate then hardly depends on the detailed kinetics.

For the correction, put $\phi=\mathrm{Da}+a\,\mathrm{Da}^2+\cdots$ into $\phi=\mathrm{Da}(1-\phi)^m$. On the right, $(1-\phi)^m=1-m\,\mathrm{Da}+O(\mathrm{Da}^2)$. Comparing the terms in $\mathrm{Da}^2$ gives $a=-m$, so

$$
\phi=\mathrm{Da}-m\,\mathrm{Da}^2+O(\mathrm{Da}^3).
$$

Let $R_0=kc_b^m/(\nu n)$ be the rate without transport resistance. Then

$$
\frac{R}{R_0}=\left(\frac{c_s}{c_b}\right)^m=(1-\phi)^m
=1-m\,\mathrm{Da}+O(\mathrm{Da}^2).
$$

A higher-order reaction is more sensitive to the same depletion, which explains the factor $m$.

For $m=1$ the equation can be solved in closed form. From $\phi=\mathrm{Da}-\mathrm{Da}\,\phi$,

$$
\phi=\frac{\mathrm{Da}}{1+\mathrm{Da}},\qquad
R=\frac{R_0}{1+\mathrm{Da}} .
$$

Since $R_0=kc_b/(\nu n)$, the reciprocal rate is

$$
\frac1R=\frac{\nu n}{c_b}\left(\frac1k+\frac{\delta}{D}\right).
$$

Reaction and diffusion act as resistances in series, and $\mathrm{Da}$ is the diffusion resistance divided by the reaction resistance.

Numerical integration of the time-dependent diffusion equation to its steady state tested the boxed relation for $m=1$ and $m=2$, with $\mathrm{Da}$ from about $0.0015$ to $5$.

## 4. The opposite limit

When $\mathrm{Da}^{1/m}\gg1$, the wall is nearly empty of HF; for $m>1$ this needs a larger $\mathrm{Da}$ than for $m=1$. Put $u=c_s/c_b=1-\phi$. The load equation becomes $1-u=\mathrm{Da}\,u^m$. Taking the $m$th root and defining $\varepsilon=\mathrm{Da}^{-1/m}$ gives

$$
u=\varepsilon(1-u)^{1/m}.
$$

The leading solution is $u=\varepsilon$. Since $(1-u)^{1/m}=1-u/m+O(u^2)$, one substitution gives $u=\varepsilon-\varepsilon^2/m+O(\varepsilon^3)$. Hence

$$
\frac{R}{R_{\rm lim}}=1-\varepsilon+\frac{\varepsilon^2}{m}+O(\varepsilon^3).
$$

The leading rate is now $R_{\rm lim}$. It is proportional to $D/\delta$ and does not contain $k$. Faster surface chemistry barely helps, while a thinner layer does. This is transport control.

## 5. A three-nanometre-per-minute etch

Take these round model parameters for an oxide with the stoichiometry above:

- $n=0.020\ \text{Å}^{-3}$ and $c_b=2.0\times10^{-4}\ \text{Å}^{-3}$;
- $D=1.0\times10^{11}\ \text{Å}^2/\mathrm{s}$ and $\delta=5.0\times10^5\ \text{Å}$;
- $R=0.50\ \text{Å}/\mathrm{s}$, which is $3.0$ nm/min.

The flux consumed is

$$
J=6(0.020)(0.50)=0.060\ \text{Å}^{-2}\mathrm{s}^{-1},
$$

whereas diffusion can supply

$$
J_{\rm lim}=\frac{(1.0\times10^{11})(2.0\times10^{-4})}{5.0\times10^5}
=40\ \text{Å}^{-2}\mathrm{s}^{-1}.
$$

Thus

$$
\phi=\frac{0.060}{40}=0.0015,\qquad
\mathrm{Da}=\frac{0.0015}{1-0.0015}\simeq0.0015
$$

for first-order kinetics. Second-order kinetics changes the Damköhler number only from $0.001502$ to $0.001505$. The wall concentration is $0.15$ percent below the bulk value. For $m=1$, removing all diffusion resistance would raise the etch rate by the same small fraction.

The transport-limited rate is

$$
R_{\rm lim}=\frac{40}{6(0.020)}=333\ \text{Å}/\mathrm{s},
$$

or about $2000$ nm/min. The film etches far more slowly than this because the surface reaction, not the HF supply, sets the rate.

## 6. Is the steady layer justified?

**Settling of the profile.** Let $w=1-c/c_b$ be the relative depletion. For small $\mathrm{Da}$ the wall flux is nearly constant, and the steady profile is $w_\infty=\mathrm{Da}(1-z/\delta)$. Starting from uniform liquid, the missing part $w_\infty-w$ obeys the diffusion equation, has zero slope at the wall and vanishes at $z=\delta$. Its slowest mode is

$$
\cos\!\left(\frac{\pi z}{2\delta}\right)
\exp\!\left(-\frac{\pi^2Dt}{4\delta^2}\right).
$$

With $\zeta=z/\delta$, projection of the initial missing part onto this mode gives the amplitude

$$
2\,\mathrm{Da}\int_0^1(1-\zeta)\cos\frac{\pi\zeta}{2}\,d\zeta
=\frac{8}{\pi^2}\mathrm{Da}.
$$

The integral equals $4/\pi^2$ after one integration by parts. At $t=\delta^2/D$, the settled fraction of the wall depletion is therefore approximately $1-(8/\pi^2)e^{-\pi^2/4}$, or $93$ percent. The numerical diffusion run also gives $93.1$ percent. In the example $\delta^2/D=2.5$ s, short compared with an etch lasting minutes.

**Motion of the wall.** In a frame attached to the receding surface, oxide arrives at speed $R$. Liquid leaves the wall at a speed $v$ set by the net volume released there, the volume of the products minus that of the HF consumed. If the reaction conserved the total volume of oxide and solution, $v$ would equal $R$. In a real solution the two volumes largely cancel and even the sign of $v$ is not fixed, so $v=R$ serves only as a generous estimate of its size. The flux towards the wall is then

$$
J=D\frac{dc}{dz}-vc .
$$

For constant $J$, the solution with $c(0)=c_s$ is

$$
c(z)=c_se^{vz/D}+\frac Jv\left(e^{vz/D}-1\right),
$$

as substitution confirms. Define $\mathrm{Pe}=v\delta/D$. Setting $c_s=0$ and $c(\delta)=c_b$ gives the modified limiting flux

$$
J=\frac{vc_b}{e^{\mathrm{Pe}}-1}
=J_{\rm lim}\frac{\mathrm{Pe}}{e^{\mathrm{Pe}}-1}
=J_{\rm lim}\left[1-\frac{\mathrm{Pe}}2+O(\mathrm{Pe}^2)\right].
$$

For finite $c_s$, the condition $c(\delta)=c_b$ instead gives

$$
c_s=c_be^{-\mathrm{Pe}}-\frac Jv(1-e^{-\mathrm{Pe}}).
$$

The first term shows an additional relative depletion of about $\mathrm{Pe}$: for $v>0$, the net volume released at the wall dilutes the HF there. With $v=R$,

$$
\frac{\mathrm{Pe}}{\phi}
=\frac{R\delta/D}{\nu nR\delta/(Dc_b)}
=\frac{c_b}{\nu n}.
$$

This ratio is small because the solution is dilute compared with the solid. Here $\mathrm{Pe}=2.5\times10^{-6}$, far below $\phi=1.5\times10^{-3}$, so the recession can be neglected.

## 7. A second case: no stirring

A stirred layer has a fixed thickness. In motionless liquid the depleted region grows, so we must ask whether it eventually takes control. Consider a half-space, initially uniform, with a first-order wall reaction. The depletion satisfies

$$
\frac{\partial w}{\partial t}=D\frac{\partial^2w}{\partial z^2},\qquad
-D\left.\frac{\partial w}{\partial z}\right|_{0}=k[1-w(0,t)],
$$

with $w(z,0)=0$ and $w\to0$ far away. A Laplace transform in time, with variable $s$, gives $\hat w=Be^{-z\sqrt{s/D}}$. The wall condition is

$$
\sqrt{sD}\,B=\frac ks-kB .
$$

Set $a=k/\sqrt D$. Solving for $B$ and separating the result gives

$$
B=\frac{a}{s(\sqrt s+a)}
=\frac1s-\frac1{\sqrt s(\sqrt s+a)}.
$$

To invert the last term, consider $g(t)=e^{a^2t}\operatorname{erfc}(a\sqrt t)$. Differentiation gives

$$
g'=a^2g-\frac a{\sqrt{\pi t}},\qquad g(0)=1 .
$$

The transform of $1/\sqrt{\pi t}$ is $1/\sqrt s$, as the substitution $t=q^2$ turns its integral into a Gaussian one. The transform $G$ of $g$ therefore obeys $sG-1=a^2G-a/\sqrt s$, and

$$
G=\frac{1-a/\sqrt s}{s-a^2}=\frac1{\sqrt s(\sqrt s+a)} .
$$

This is the required term. With $x=a\sqrt t=k\sqrt{t/D}$, the wall depletion is

$$
w(0,t)=1-e^{x^2}\operatorname{erfc}(x).
$$

The equation for $g$ also supplies the asymptotics. Since $w(0,t)=1-g$,

$$
\frac{d}{dt}w(0,t)=\frac a{\sqrt{\pi t}}-a^2g .
$$

Because $g>0$, dropping the last term and integrating gives an upper bound. At short times $g\simeq1$, which supplies the first correction:

$$
w(0,t)\le\frac{2x}{\sqrt\pi},\qquad
w(0,t)=\frac{2x}{\sqrt\pi}-x^2+O(x^3).
$$

The leading term describes constant consumption at the undepleted rate. The negative correction appears because depletion slows the reaction.

The rate constant inferred from the stirred example is

$$
k=\mathrm{Da}\frac D\delta
=0.001502\,\frac{1.0\times10^{11}}{5.0\times10^5}
\simeq300\ \text{Å}/\mathrm{s}.
$$

After $600$ s without stirring, $x=0.0233$. The leading term gives a depletion of $2.63$ percent; the correction $-x^2$ lowers it to $2.57$ percent, in agreement with the full formula. Even this stagnant liquid leaves the reaction in control.

The upper bound also gives a guaranteed time. Requiring $2x/\sqrt\pi\le0.1$ yields

$$
t\le\pi D\left(\frac{0.1}{2k}\right)^2\simeq8700\ \mathrm{s}.
$$

Depletion stays below ten percent for at least this long in the model. At much longer times $x$ becomes large and diffusion does take control. With these values, however, $x=1$ is reached only at $t=D/k^2\simeq1.1\times10^6$ s, about thirteen days, and a thin film would be gone long before.

## 8. What temperature reveals

Suppose $k$ and $D$ vary as $e^{-E_k/T}$ and $e^{-E_D/T}$, while $c_b$ and $\delta$ stay fixed. Let $\beta=1/T$ and define the apparent activation energy by $E_{\rm app}=-d\ln R/d\beta$. For $m=1$, $R=R_0/(1+\mathrm{Da})$. Since $\mathrm{Da}=k\delta/D$,

$$
\frac{d\,\mathrm{Da}}{d\beta}=-(E_k-E_D)\mathrm{Da}.
$$

Hence

$$
E_{\rm app}=E_k+\frac1{1+\mathrm{Da}}\frac{d\,\mathrm{Da}}{d\beta}
=E_k-\frac{\mathrm{Da}(E_k-E_D)}{1+\mathrm{Da}}
=\frac{E_k+\mathrm{Da}\,E_D}{1+\mathrm{Da}} .
$$

To first order, $E_{\rm app}=E_k-\mathrm{Da}(E_k-E_D)$. With the chosen values $E_k=0.40$ eV and $E_D=0.20$ eV, the example gives

$$
E_{\rm app}\simeq0.40-0.0015(0.20)=0.3997\ \mathrm{eV}.
$$

At $\mathrm{Da}=1$ it would be $0.30$ eV. The diagnostic works when the two activation energies differ appreciably and $c_b$ and $\delta$ vary little with temperature; if the energies are close, changing the stirring is more informative. At fixed $k$ and $D$, $\mathrm{Da}\propto\delta$, so for $m=1$

$$
\frac{d\ln R}{d\ln\delta}=-\frac{\mathrm{Da}}{1+\mathrm{Da}} .
$$

A reaction-controlled rate hardly responds to stirring, whereas a transport-controlled rate varies nearly as $1/\delta$.

## 9. How far the conclusion extends

For an order $m$ not far from one, the condition for reaction control can be written as

$$
c_b\gg\frac{\nu nR\delta}{D}.
$$

Take $\phi=0.1$ as a practical warning level; the rate loss $1-(1-\phi)^m$ is then $10$ percent for $m=1$ and $19$ percent for $m=2$. Changing one parameter of the example at a time, this level is reached when

- $c_b$ falls to $3.0\times10^{-6}\ \text{Å}^{-3}$ at the same etch rate;
- $\delta$ grows to $3.3\times10^7\ \text{Å}$ at the same etch rate;
- $R$ rises to $33\ \text{Å}/\mathrm{s}$, or $200$ nm/min.

The first condition needs care. In so weak a solution a sizeable part of the HF is ionised, which the model omits, so the threshold is only a rough guide. Diluting a given etchant also changes its rate. For the power law, $\mathrm{Da}\propto c_b^{m-1}$ at fixed $k$, $D$ and $\delta$. Dilution leaves $\mathrm{Da}$ unchanged when $m=1$ and lowers it when $m>1$; it favours transport control when $m<1$. The stated concentration threshold applies if the nanometre-per-minute rate is somehow maintained in the weaker solution. The second condition is also formal: such a layer is $3.3$ mm thick and $\delta^2/D\simeq1.1\times10^4$ s, so its steady profile would not form during an etch lasting minutes, and the unstirred result of Section 7 is then the better guide.

To see whether the example is typical of the model over a wider range of conditions, let $R$ range from $1$ to $10$ nm/min, $\delta$ from $10^5$ to $10^6\ \text{Å}$, and $c_b$ from $10^{-4}$ to $10^{-3}\ \text{Å}^{-3}$, with $n$ and $D$ unchanged. The load is largest for the fastest etch, thickest layer and weakest solution. Scaling the example gives

$$
\phi_{\max}=0.0015\left(\frac{10}{3}\right)(2)(2)=0.020 .
$$

The opposite corner gives $\phi_{\min}=2.0\times10^{-5}$. Across this range diffusion uses at most two percent of its capacity, so a blanket etch described by the model with these parameters is reaction-limited. The range consists of model values, and the conclusion does not carry over to oxides that etch at hundreds of nanometres per minute or faster, as some heavily doped deposited glasses do, nor to deep trenches, exhausted baths or solutions outside the stated transport assumptions. The numerical output below records the values used.

## Computed values

```
HF molecules per oxide unit: 6
Oxide unit density: 0.020 angstrom^-3
Bulk HF concentration: 2.00e-04 angstrom^-3
HF diffusivity: 1.00e+11 angstrom^2/s
Diffusion-layer thickness: 5.00e+05 angstrom
Etch rate: 0.500 angstrom/s
Etch rate, converted: 3.00 nm/min
HF flux consumed: 0.0600 angstrom^-2 s^-1
Limiting HF flux: 40.00 angstrom^-2 s^-1
Diffusion-limited rate: 333.3 angstrom/s
Diffusion-limited rate, converted: 2000 nm/min
Transport load phi: 0.001500 (dimensionless)
First-order Damkohler number: 0.001502 (dimensionless)
Second-order Damkohler number: 0.001505 (dimensionless)
First-order rate constant: 300.45 angstrom/s
Steady wall depletion, simulated: 0.1500 percent
Forward-simulated etch rate: 0.500000 angstrom/s
Film diffusion time: 2.50 s
Depletion settled after that time: 93.1 percent
Recession Peclet number: 2.50e-06 (dimensionless)
Unstirred etch time: 600 s
Unstirred x = k sqrt(t/D): 0.02327 (dimensionless)
Unstirred wall depletion: 2.573 percent
Upper bound on that depletion: 2.626 percent
Unstirred time guaranteed below 10 percent: 8700 s
Temperature: 300 K
Reaction activation energy: 0.400 eV
Diffusion activation energy: 0.200 eV
Apparent activation energy, example: 0.39970 eV
Apparent activation energy at Da=1: 0.300 eV
HF concentration for phi=0.1: 3.00e-06 angstrom^-3
Layer thickness for phi=0.1: 3.33e+07 angstrom
Etch rate for phi=0.1: 33.33 angstrom/s
Etch rate for phi=0.1, converted: 200 nm/min
Range of rates: 1 to 10 nm/min
Range of layers: 1.0e+05 to 1.0e+06 angstrom
Range of HF: 1.0e-04 to 1.0e-03 angstrom^-3
Smallest load in range: 2.00e-05 (dimensionless)
Largest load in range: 2.00e-02 (dimensionless)
```
